\section*{Which way, and how far, does the breakdown time move?}

I take a model oxide film of the SiO$_2$ kind, held at 125~$^\circ$C in a uniform field $E=$ 0.8~V/nm. Its weak spots are oxygen vacancies with an assumed effective dipole $p_{\mathrm{eff}}=$ 7~$e\,$\AA, an assumed zero-field barrier $\Delta H_0=$ 1.8~eV and an assumed relative permittivity $\kappa=$ 4. Here $E$ is the magnitude of the macroscopic field, voltage over thickness, and $e>0$ is the elementary charge. I use SI equations.

My question: by what factor $R=t_{\mathrm{BD}}'/t_{\mathrm{BD}}$ does the time to breakdown change if I make one of these changes to the starting state?
\begin{itemize}
\item[(a)] The field is raised by 0.05~V/nm.
\item[(b)] The temperature is lowered by 20~K at the same field.
\item[(c)] The permittivity is raised to $\kappa'=$ 5 at the same field.
\item[(d)] The permittivity is raised to the same $\kappa'$, but at the same free charge density on the electrodes.
\end{itemize}

\section*{The law I need}

The film has polarisation $P=\varepsilon_0(\kappa-1)E$. Around the bond I mark out an ellipsoid with a principal axis along the field and depolarisation factor $L$. The polarisation charge on its surface adds $LP/\varepsilon_0$ to the field at the centre. I assume that the dipoles inside the ellipsoid add no net field there. Then
\begin{equation}
E_{\mathrm{loc}}=[1+L(\kappa-1)]E=\frac{\kappa+2}{3}\,E ,
\label{eq:loc}
\end{equation}
where the second form holds for a sphere, $L=1/3$. I use the sphere from here on.

Let $p_0>0$ be the component along the field of the bond's dipole moment at the saddle point minus that in the intact state. A fixed dipole $\mathbf p$ has energy $-\mathbf p\cdot\mathbf E_{\mathrm{loc}}$, so the field lowers the barrier by
\begin{equation}
U=p_0E_{\mathrm{loc}}=p_{\mathrm{eff}}E,\qquad p_{\mathrm{eff}}=p_0\,\frac{\kappa+2}{3}.
\label{eq:U}
\end{equation}
For my film this means $p_0=$ 3.5~$e\,$\AA.

Bonds break at the rate $r=\nu\exp[-(\Delta H_0-U)/k_{\mathrm B}T]$ per intact bond, and I leave out healing. The intact fraction then decays as $e^{-rt}$. If the film fails when this fraction reaches a fixed value $\phi_c<1$, the time is $\ln(1/\phi_c)/r$, or
\begin{equation}
t_{\mathrm{BD}}=A\exp\!\left(\frac{\Delta H_0-p_{\mathrm{eff}}E}{k_{\mathrm B}T}\right),\qquad A=\frac{\ln(1/\phi_c)}{\nu}.
\label{eq:t}
\end{equation}
I hold $\nu$, $\phi_c$, $\Delta H_0$ and $p_0$ fixed in all four changes, so $A$ cancels from $R$. Two slopes follow from \eqref{eq:t}:
\begin{equation}
\gamma=-\frac{\partial\ln t_{\mathrm{BD}}}{\partial E}=\frac{p_{\mathrm{eff}}}{k_{\mathrm B}T},\qquad
Q=\frac{\partial\ln t_{\mathrm{BD}}}{\partial(1/k_{\mathrm B}T)}=\Delta H_0-p_{\mathrm{eff}}E .
\label{eq:slopes}
\end{equation}
The first is the field acceleration, the second the apparent activation energy.

In the starting state I have $k_{\mathrm B}T=$ 34.3~meV, $U=$ 0.560~eV, $Q=$ 1.24~eV and $\gamma=$ 20.4~nm/V.

\section*{(a) A stronger field}

\textbf{Reasoning.} A stronger field lowers the barrier further, so the film fails sooner. The extra lowering is $p_{\mathrm{eff}}\,\delta E=$ 35.0~meV, which agrees with $k_{\mathrm B}T$ to within 5 per cent. I therefore expect $R$ close to $1/e$, with $e$ here the base of natural logarithms.

\textbf{Calculation.} From \eqref{eq:t},
\begin{equation}
R_a=\exp(-\gamma\,\delta E),
\end{equation}
which gives $R_a=$ 0.361.

\section*{(b) A cooler film}

\textbf{Reasoning.} The barrier that remains, $Q$, is positive, so cooling slows bond breaking and lengthens the life. With $\delta T>0$ the size of the cooling, the slope at the starting temperature gives the estimate
\begin{equation}
\ln R_b\approx\frac{Q\,\delta T}{k_{\mathrm B}T^2},
\end{equation}
or 1.82, which means $R_b\approx$ 6.14. The slope $Q/k_{\mathrm B}T^2$ grows as $T$ falls, so the full answer must be larger.

\textbf{Calculation.} With $T'=T-\delta T$,
\begin{equation}
\ln R_b=\frac{Q}{k_{\mathrm B}}\left(\frac1{T'}-\frac1T\right)=\frac{Q\,\delta T}{k_{\mathrm B}T\,T'} .
\end{equation}
I find $\ln R_b=$ 1.91 and $R_b=$ 6.76. The field acceleration has changed too: at $T'$ it is $\gamma'=$ 21.5~nm/V. The cooler film lives longer, but a given rise in field divides its life by a larger factor.

\section*{(c) A higher permittivity at the same field}

\textbf{Reasoning.} The macroscopic field stays put, but the polarisation around the bond grows and adds to the local field. The life must shorten. By \eqref{eq:U}, $U$ is proportional to $\kappa+2$, which rises by 1/6. Since $U$ exceeds $12\,k_{\mathrm B}T$, the barrier drops by more than $2\,k_{\mathrm B}T$, and $R$ must lie below $e^{-2}$.

\textbf{Calculation.}
\begin{equation}
\ln R_c=-\frac{U}{k_{\mathrm B}T}\,\frac{\kappa'-\kappa}{\kappa+2}
\end{equation}
gives $R_c=$ 0.0659.

What field would restore the original life? I need the old $U$ with the new permittivity, hence
\begin{equation}
E^{*}=E\,\frac{\kappa+2}{\kappa'+2},
\label{eq:star}
\end{equation}
which is 0.686~V/nm.

\section*{(d) A higher permittivity at the same charge}

\textbf{Reasoning.} Now the free charge density $\sigma=\varepsilon_0\kappa E$ is held, and the macroscopic field falls as $1/\kappa$. The local enhancement grows as $\kappa+2$. Which one wins? Their product is
\begin{equation}
E_{\mathrm{loc}}=\frac{\sigma}{3\varepsilon_0}\left(1+\frac2\kappa\right),
\end{equation}
which decreases with $\kappa$. The sign of (c) is reversed: the film lives longer. The bracket goes from 3/2 to 7/5, a drop of 1/15. One fifteenth of $U$ is 37.3~meV, more than $k_{\mathrm B}T$, so $R$ must exceed $e$, again the base of natural logarithms.

\textbf{Calculation.}
\begin{equation}
\ln R_d=\frac{U}{k_{\mathrm B}T}\left[1-\frac{1+2/\kappa'}{1+2/\kappa}\right]
\end{equation}
gives $R_d=$ 2.97. As a cross-check, the new macroscopic field is $\kappa E/\kappa'=$ 0.640~V/nm. This is below the break-even field $E^{*}$ of \eqref{eq:star}, so the life has to be longer than at the start.

\section*{The four answers together}

\begin{center}
\begin{tabular}{llll}
Change & Life & $\ln R$ & $R$ \\ \hline
(a) field up & shorter & $-$1.02 & 0.361 \\
(b) temperature down & longer & $+$1.91 & 6.76 \\
(c) $\kappa$ up, same field & shorter & $-$2.72 & 0.0659 \\
(d) $\kappa$ up, same charge & longer & $+$1.09 & 2.97
\end{tabular}
\end{center}

The factors belong to the model film with its assumed parameters. The signs of (a), (c) and (d) follow from $p_0>0$ alone once the quantities listed under \eqref{eq:t} are held fixed; that of (b) also needs $\Delta H_0>p_{\mathrm{eff}}E$. For a change of permittivity, I must therefore say what is held constant, the field or the charge, before I can name even the sign.